# Conjugate-gradient coefficients on a quadratic and on a Rayleigh quotient: a numerical check

```python
"""Nonlinear conjugate gradients: Fletcher-Reeves (FR), Polak-Ribiere (PR)
and Hestenes-Stiefel (HS) coefficients.

Results under test:
1. On f(x) = x.A.x/2 - b.x (A positive definite), with exact line search and
   a steepest-descent start, the three coefficients are identical.
2. On the Rayleigh quotient rho(x) = x.H.x, |x| = 1, with exact great-circle
   search and transported vectors, HS = PR, while FR obeys
   slope_k = (sum_{j<=k} 1/|g_j|^2)^(-1/2) and can therefore jam.
Symbols: g gradient, d search direction, u = d/|d|, slope = -g.u,
gap = u.H.u - rho, tau = rotation angle, y = change of the gradient,
width = largest minus smallest eigenvalue of H. Energies are in hartree.
"""
from fractions import Fraction
import numpy as np


def exact_array(values):
    flat = np.array(values, dtype=object)
    return np.vectorize(Fraction, otypes=[object])(flat)


def quadratic_run(A, b, first_direction=None, step_factor=Fraction(1)):
    """Rational-arithmetic CG from x = 0; returns (FR, PR, HS) and last g."""
    A, b = exact_array(A), exact_array(b)
    g = -b
    d = -g if first_direction is None else exact_array(first_direction)
    coefficients = []
    for _ in range(len(b)):
        Ad = A.dot(d)
        alpha = -step_factor * g.dot(d) / d.dot(Ad)
        new_g = g + alpha * Ad
        y = new_g - g
        fr = new_g.dot(new_g) / g.dot(g)
        pr = new_g.dot(y) / g.dot(g)
        hs = new_g.dot(y) / d.dot(y)
        coefficients.append((fr, pr, hs))
        d = -new_g + fr * d
        g = new_g
        if all(component == 0 for component in g):
            break
    return coefficients, g


def gradient(H, x):
    Hx = H @ x
    return 2 * (Hx - (x @ Hx) * x)


def minimise(H, start, rule, max_steps, tol=1e-6, restart=0):
    """CG on the unit sphere; one record per iterate."""
    x = start / np.linalg.norm(start)
    g = gradient(H, x)
    d = -g
    history = []
    for k in range(max_steps + 1):
        energy = x @ H @ x
        gnorm = np.linalg.norm(g)
        record = {"energy": energy, "gnorm": gnorm}
        history.append(record)
        if gnorm < tol:
            break
        dnorm = np.linalg.norm(d)
        u = d / dnorm
        slope = -(g @ u)
        gap = u @ H @ u - energy
        tau = 0.5 * np.arctan2(slope, gap)
        new_x = np.cos(tau) * x + np.sin(tau) * u
        new_x /= np.linalg.norm(new_x)
        new_u = np.cos(tau) * u - np.sin(tau) * x
        new_g = gradient(H, new_x)
        moved_g = g + (g @ u) * (new_u - u)
        moved_d = dnorm * new_u
        y = new_g - moved_g
        beta = {"FR": (new_g @ new_g) / (g @ g),
                "PR": (new_g @ y) / (g @ g),
                "HS": (new_g @ y) / (moved_d @ y)}
        record.update(slope=slope, gap=gap, tau=tau, beta=beta,
                      ynorm=np.linalg.norm(y), cosine=slope / gnorm)
        used = beta[rule]
        if restart and (k + 1) % restart == 0:
            used = 0.0
        d = -new_g + used * moved_d
        d -= (new_x @ d) * new_x
        x, g = new_x, new_g
    return history


def angle_degrees(record):
    return np.degrees(np.arccos(np.clip(record["cosine"], -1, 1)))


# Quadratic function, exact rational arithmetic
A3 = [[2, 1, 0], [1, 3, 1], [0, 1, 4]]
b3 = [1, 0, 0]
A4 = [[4, 1, 0, 1], [1, 5, 2, 0], [0, 2, 6, 1], [1, 0, 1, 3]]
b4 = [1, 2, -1, 3]
for A, b in ((A3, b3), (A4, b4)):
    coefficients, last_g = quadratic_run(A, b)
    assert all(fr == pr == hs for fr, pr, hs in coefficients)
    assert all(component == 0 for component in last_g)
regular, _ = quadratic_run(A3, b3)
short, _ = quadratic_run(A3, b3, step_factor=Fraction(9, 10))
tilted, _ = quadratic_run(A3, b3, first_direction=[2, 1, 0])
assert len(set(short[0])) == 3 and len(set(tilted[0])) == 3
print("Quadratic: A =", A3, " b =", b3, " x0 = 0 (dimensionless)")
for k, triple in enumerate(regular[:2]):
    print(f"beta_{k} FR, PR, HS:", ", ".join(map(str, triple)))
print("beta_0 with 9/10 of exact step FR, PR, HS:",
      ", ".join(map(str, short[0])))
print("beta_0 with d0 = (2,1,0) FR, PR, HS:",
      ", ".join(map(str, tilted[0])))

# Rayleigh quotient: gradient and line search against direct evaluation
levels = np.arange(6) + 0.5
H = np.diag(levels)
width = levels[-1] - levels[0]
rng = np.random.default_rng(3)
x = rng.normal(size=6)
x /= np.linalg.norm(x)
h = 1e-5
numeric = []
for e in np.eye(6):
    p, m = x + h * e, x - h * e
    numeric.append((p @ H @ p / (p @ p) - m @ H @ m / (m @ m)) / (2 * h))
assert np.allclose(numeric, gradient(H, x), atol=1e-8)
for _ in range(5):
    u = rng.normal(size=6)
    u -= (u @ x) * x
    u /= np.linalg.norm(u)
    slope, gap = -(gradient(H, x) @ u), u @ H @ u - x @ H @ x
    tau = 0.5 * np.arctan2(slope, gap)
    best = np.cos(tau) * x + np.sin(tau) * u
    grid = np.linspace(0, np.pi, 20001)
    points = np.outer(np.cos(grid), x) + np.outer(np.sin(grid), u)
    grid_min = np.min(np.sum(points**2 * levels, axis=1))
    assert abs(best @ H @ best - grid_min) < 1e-6
    drop = (np.hypot(gap, slope) - gap) / 2
    assert abs(x @ H @ x - drop - grid_min) < 1e-6


def near_excited(epsilon):
    start = np.full(6, epsilon)
    start[3] = 1.0
    return start


epsilon = 1e-3
start = near_excited(epsilon)
fr = minimise(H, start, "FR", 100)
pr = minimise(H, start, "PR", 200)
hs = minimise(H, start, "HS", 200)
restarted = minimise(H, start, "FR", 200, restart=5)

# HS and PR coincide on both paths
for path in (fr[:-1], pr[:-1]):
    for r in path:
        difference = abs(r["beta"]["HS"] - r["beta"]["PR"])
        assert difference < 1e-6 * (1 + abs(r["beta"]["PR"]))

# FR memory law, and energy-drop bound on every step after the leap
inverse_sum = 0.0
for k in range(100):
    r = fr[k]
    inverse_sum += 1 / r["gnorm"]**2
    assert abs(r["slope"] * np.sqrt(inverse_sum) - 1) < 1e-6
    assert r["slope"] <= fr[0]["gnorm"] * (1 + 1e-6)
    if k > 0:
        assert r["gap"] > 0
        bound = r["slope"]**2 / (4 * r["gap"])
        assert r["energy"] - fr[k + 1]["energy"] <= bound + 1e-12

# PR: gradient change and angle of the following direction are bounded
checked = 0
for k in range(len(pr) - 2):
    r, following = pr[k], pr[k + 1]
    assert r["ynorm"] <= 2 * width * r["tau"] * (1 + 1e-6)
    if r["gap"] > 0:
        tangent = np.sqrt(max(0.0, 1 / following["cosine"]**2 - 1))
        assert tangent <= width / r["gap"] * (1 + 1e-6)
        checked += 1
assert checked > 3

# FR is stuck, the others reach the ground state
assert fr[100]["energy"] - levels[0] > 1.0
for path in (pr, hs, restarted):
    assert path[-1]["gnorm"] < 1e-6
    assert abs(path[-1]["energy"] - levels[0]) < 1e-10

# The diagonal form of H is irrelevant: repeat in a rotated basis
Q, _ = np.linalg.qr(rng.normal(size=(6, 6)))
for rule, path in (("FR", fr), ("PR", pr)):
    turned = minimise(Q @ H @ Q.T, Q @ start, rule, 6)
    for r, t in zip(path[:7], turned):
        assert abs(r["energy"] - t["energy"]) < 1e-7

print("Oscillator levels (hartree):", levels, " width:", width)
print(f"Start: level n=3, admixture epsilon = {epsilon}")
print(f"gap at step 0: {fr[0]['gap']:.5f} hartree,"
      f" rotation {np.degrees(fr[0]['tau']):.3f} deg")
for name, path, chosen in (("FR", fr, (0, 1, 2, 3, 10, 50, 99)),
                           ("PR", pr, (0, 1, 2, 3, 4, 5, 10))):
    print(name + ": k, energy (hartree), |g| (hartree), theta (deg)")
    for k in chosen:
        if k < len(path) and "cosine" in path[k]:
            r = path[k]
            print(f"  {k:3d} {r['energy']:.8f} {r['gnorm']:.6f}"
                  f" {angle_degrees(r):.4f}")
print("Coefficients on the FR path (dimensionless): k, FR, PR, HS")
for k in (0, 1, 2):
    c = fr[k]["beta"]
    print(f"  {k} {c['FR']:.6g} {c['PR']:.6g} {c['HS']:.6g}")
r = fr[1]
print(f"FR step 1: slope {r['slope']:.6f}, gap {r['gap']:.5f} hartree")
print(f"  energy drop {r['energy'] - fr[2]['energy']:.4e},"
      f" bound {r['slope']**2 / (4 * r['gap']):.4e} hartree")
print(f"PR after step 1: tan(theta) = {np.tan(np.radians(angle_degrees(pr[2]))):.4f},"
      f" bound {width / pr[1]['gap']:.4f}")
print(f"FR energy after 100 steps: {fr[100]['energy']:.6f} hartree")
print(f"FR total drop, steps 1 to 99:"
      f" {fr[1]['energy'] - fr[100]['energy']:.4e} hartree")
print("Steps to |g| < 1e-6 hartree: PR", len(pr) - 1, " HS", len(hs) - 1,
      " FR restarted every 5:", len(restarted) - 1)
print(f"PR final energy: {pr[-1]['energy']:.10f} hartree")

cap = 20000
print(f"Steps to |g| < 1e-6 hartree, cap {cap}: epsilon, FR, PR")
for eps in (1e-1, 1e-2, 1e-3):
    counts = []
    for rule in ("FR", "PR"):
        path = minimise(H, near_excited(eps), rule, cap)
        reached = path[-1]["gnorm"] < 1e-6
        counts.append(str(len(path) - 1) if reached else "not reached")
    print(f"  {eps:g}  {counts[0]}  {counts[1]}")

print("all tests passed")
```

Output:

```
Quadratic: A = [[2, 1, 0], [1, 3, 1], [0, 1, 4]]  b = [1, 0, 0]  x0 = 0 (dimensionless)
beta_0 FR, PR, HS: 1/4, 1/4, 1/4
beta_1 FR, PR, HS: 4/25, 4/25, 4/25
beta_0 with 9/10 of exact step FR, PR, HS: 17/80, 9/80, 1/8
beta_0 with d0 = (2,1,0) FR, PR, HS: 43/75, 6/25, 3/25
Oscillator levels (hartree): [0.5 1.5 2.5 3.5 4.5 5.5]  width: 5.0
Start: level n=3, admixture epsilon = 0.001
gap at step 0: -1.42104 hartree, rotation 89.824 deg
FR: k, energy (hartree), |g| (hartree), theta (deg)
    0 3.49999700 0.008718 0.0000
    1 2.07893933 4.016562 89.8756
    2 2.07892595 4.016567 89.8756
    3 2.07891259 4.016528 89.8756
   10 2.07881903 4.015059 89.8756
   50 2.07828978 3.967475 89.8741
   99 2.07767124 3.830356 89.8696
PR: k, energy (hartree), |g| (hartree), theta (deg)
    0 3.49999700 0.008718 0.0000
    1 2.07893933 4.016562 89.8756
    2 2.07892595 4.016567 0.0907
    3 0.77928783 1.112377 15.4795
    4 0.58082430 0.827275 34.0289
    5 0.51453849 0.347243 20.1855
   10 0.50000006 0.000772 26.1950
Coefficients on the FR path (dimensionless): k, FR, PR, HS
  0 212275 212275 212275
  1 1 3.43601e-06 3.43601e-06
  2 0.999981 -7.24043e-06 -7.24043e-06
FR step 1: slope 0.008718, gap 1.42105 hartree
  energy drop 1.3370e-05, bound 1.3370e-05 hartree
PR after step 1: tan(theta) = 0.0016, bound 3.5185
FR energy after 100 steps: 2.077659 hartree
FR total drop, steps 1 to 99: 1.2802e-03 hartree
Steps to |g| < 1e-6 hartree: PR 14  HS 14  FR restarted every 5: 15
PR final energy: 0.5000000000 hartree
Steps to |g| < 1e-6 hartree, cap 20000: epsilon, FR, PR
  0.1  876  16
  0.01  not reached  15
  0.001  not reached  14
all tests passed
```
